# Margin comments: a scattering phase read from a tunnel-limit charge detector

**The line under comment.** A charge with two positions, 0 and 1, shifts the transmission of a single-channel contact by $\delta T$. Then

$$\Gamma_\varphi\;\ge\;\Gamma_{\rm meas}=\frac{(\delta I)^2}{4S}=\frac{eV}{h}\,\frac{(\delta T)^2}{8T(1-T)} .$$

**Premises.** One spin-resolved channel carries non-interacting electrons at zero temperature. The scattering amplitudes $t_j, r_j$ for charge position $j$ don't depend on energy within the bias window. The charge doesn't move during the measurement. $T$ and $I$ are the midpoints of the two values, $\delta T=T_1-T_0$, $\delta I=I_1-I_0$, and $e>0$. The coherence decays as $|\rho_{01}|\propto e^{-\Gamma_\varphi t}$, and $S$ is the one-sided low-frequency current noise.

**The problem.** A model detector is biased at $V=$ 0.5 mV. The readings below were made up for this exercise and rounded as data are; their errors are independent standard errors, and $V$ is taken as error-free.

| Reading | Value | Error | Unit |
|---|---|---|---|
| mean current $I$ | 0.697 | 0.004 | nA |
| current step $\delta I$ | 81.4 | 0.8 | pA |
| noise $S$ | 2.15 × 10⁻²⁸ | 4 × 10⁻³⁰ | A² s |
| dephasing rate $\Gamma_\varphi$ | 1.29 × 10⁷ | 3 × 10⁵ | s⁻¹ |

Wanted are $T$, $\delta T$ and the phase $\phi$ defined in comment 1, if the contact is the sole source of dephasing.

## Comments on the derivation

**1. "Dephases": where does the rate come from?** The coherence is multiplied by the overlap of the two detector states. For $t\gg h/eV$ the Levitov–Lesovik determinant formula gives its logarithm as $(t/h)\int dE\,\ln\det[1-n+n\,s_1^\dagger s_0]$, with scattering matrices $s_j$ and lead occupations $n$. Where both leads are filled, the determinant is that of a unitary matrix and has modulus 1; where both are empty, it is 1. In the bias window one lead is filled, and the determinant is $r_1^*r_0+t_1^*t_0$. Hence, with $\nu=eV/h$,

$$\Gamma_\varphi=-\nu\ln\left|r_0r_1^*+t_0t_1^*\right| .$$

A phase common to $t_j$ and $r_j$ drops out of the modulus. What remains is $\phi=\arg(t_0t_1^*)-\arg(r_0r_1^*)$.

**2. "≥": what is compared?** The number $n$ of electrons transmitted in $N=\nu t$ attempts is binomial, with distribution $P_j(n)$. Let $\Gamma_{\rm meas}$ be the rate at which the two distributions cease to overlap:

$$\sum_n\sqrt{P_0P_1}=(A+B)^N=e^{-\Gamma_{\rm meas}t},$$

$$A=\sqrt{(1-T_0)(1-T_1)},\qquad B=\sqrt{T_0T_1}.$$

The modulus in comment 1 is $|A+Be^{i\phi}|\le A+B$, which proves the inequality. For $A,B>0$ equality requires $\phi=0$ modulo $2\pi$.

**3. "8T(1−T)": which order?** Expand $-\ln|A+Be^{i\phi}|$ to second order in $\delta T$ and $\phi$:

$$\Gamma_\varphi=\nu\left[\frac{(\delta T)^2}{8T(1-T)}+\frac{T(1-T)}{2}\,\phi^2\right].$$

The first term is $\Gamma_{\rm meas}$. The second is information that the electrons carry in their phase and that counting them doesn't recover.

**4. "4S": why four?** In time $t$ the collected charge has variance $w=St/2$, and its two means differ by $m=\delta I\,t$. Two Gaussians of equal variance overlap as $e^{-m^2/8w}=e^{-(\delta I)^2t/4S}$. The binomial variance gives $S=2e^2\nu T(1-T)=2eI(1-T)$. With $\delta I=e\nu\,\delta T$ this returns the first term of comment 3.

**5. "Equality": what enforces it?** Suppose that exchanging the leads leaves each scattering matrix unchanged. Unitarity then requires $r_j^*t_j+t_j^*r_j=0$, so $t_j/r_j$ is imaginary. A small $\phi$ must then vanish. A small nonzero $\phi$ therefore shows that this symmetry is broken for at least one charge position.

**6. "T ≪ 1": does the phase term fade?** Replace $1-T$ by 1 and write $\varepsilon=\delta T/T$:

$$\Gamma_\varphi\simeq\frac{I}{e}\left(\frac{\varepsilon^2}{8}+\frac{\phi^2}{2}\right).$$

Both terms scale with the current, so at fixed $\varepsilon$ and $\phi$ a weaker transmission leaves their ratio $4\phi^2/\varepsilon^2$ unchanged.

**7. "Noise bound": which one?** For weak coupling, let the charge position $x=0,1$ enter the energy as $xF$, with $F$ a detector force of Gaussian fluctuations and one-sided low-frequency noise $S_F$. The relative phase $\int F\,dt/\hbar$ has variance $S_Ft/2\hbar^2$, so $\Gamma_\varphi=S_F/4\hbar^2$. The inequality becomes

$$S_F\,S\ge\hbar^2(\delta I)^2,$$

and $\phi=0$ saturates it.

## Comments on the inversion

**8. From currents to transmissions.** Here $\nu=$ 1.21 × 10¹¹ s⁻¹. The currents give

$$T=\frac{I}{e\nu},\qquad \delta T=\frac{\delta I}{e\nu},$$

thus $T=$ 0.0360 ± 2 × 10⁻⁴ and $\delta T=$ 0.00420 ± 4 × 10⁻⁵. The counting part of the dephasing is $\Gamma_{\rm meas}=$ 7.69 × 10⁶ s⁻¹, below the measured $\Gamma_\varphi$.

**9. From excess dephasing to phase.** Solving comment 3 for the phase yields

$$\phi^2=a-b,\qquad a=\frac{2\Gamma_\varphi}{\nu T(1-T)},\qquad b=\frac{(\delta T)^2}{4T^2(1-T)^2}.$$

With $a=$ 0.00615 and $b=$ 0.00367, the result is $|\phi|=$ 0.0498 rad. The sign stays open, because $\phi$ enters through a cosine.

**10. How the errors carry through.** Differentiate $\phi^2$, using $d\ln[T(1-T)]=\frac{1-2T}{1-T}\,d\ln T$:

$$d(\phi^2)=a\,\frac{d\Gamma_\varphi}{\Gamma_\varphi}-2b\,\frac{d(\delta I)}{\delta I}+(2b-a)\,\frac{1-2T}{1-T}\,\frac{dI}{I}.$$

For the quoted errors the three terms have magnitudes 1.43 × 10⁻⁴, 7.21 × 10⁻⁵ and 6.55 × 10⁻⁶. The dephasing rate contributes most. The mean current contributes least: its coefficient contains $2b-a$, which vanishes at $\Gamma_\varphi=2\Gamma_{\rm meas}$ because $a/b=\Gamma_\varphi/\Gamma_{\rm meas}$. Independent errors add in quadrature, and $\sigma_\phi=\sigma_{\phi^2}/(2|\phi|)$ to first order:

$$\sigma_{\phi^2}=\ 1.60 × 10⁻⁴,\qquad \sigma_\phi=\ 0.0016\ \text{rad}.$$

The division by $|\phi|$ shows that, at fixed $\sigma_{\phi^2}$, a smaller $|\phi|$ has a larger error $\sigma_\phi$ within this linear treatment.

**11. What the noise reading adds.** Comment 4 gives a second estimate, $T=1-S/(2eI)=$ 0.037 ± 0.019. It agrees with comment 8 within its error, but that error is 91 times larger: at small $T$ the estimate is a small difference between 1 and a measured ratio. The noise also gives $(\delta I)^2/4S=$ 7.70 × 10⁶ ± 2.1 × 10⁵ s⁻¹, in agreement with $\Gamma_{\rm meas}$ from the currents.

**12. Do the approximations matter here?** Solving the logarithm of comment 1 for $\phi$ at the finite step $\delta T$ moves the answer by less than a tenth of $\sigma_\phi$. Replacing $1-T$ by 1, as in comment 6, moves it by less than one $\sigma_\phi$.

**13. The answer and its reading.** The model parameters are

- $T=$ 0.0360 ± 2 × 10⁻⁴,
- $\delta T=$ 0.00420 ± 4 × 10⁻⁵,
- $|\phi|=$ 0.0498 ± 0.0016 rad.

The ratio $\Gamma_{\rm meas}/\Gamma_\varphi$ is 0.596, and $\sqrt{S_FS}/(\hbar\,\delta I)$ is 1.29, where the bound permits 1. If an independent source adds a rate $\Gamma_x\ge0$, the contact accounts for $\Gamma_\varphi-\Gamma_x$, and $\phi^2$ falls by $2\Gamma_x/[\nu T(1-T)]$. Without the premise of a sole source, the inferred $|\phi|$ is therefore an upper estimate.